Dear colleague,

With weights equal to the inverse covariance of the data, the covariance of your refined parameters is the inverse of the normal matrix, and the expected square of the goodness of fit is 1. Both statements follow from the premises below, and so does their scaling with counts, resolution and extinction.

1. Premises and the two results

Take n observations and p < n parameters. I linearise the calculated intensities about a reference point, measure the data vector y and the parameter vector θ from that point, and adopt the linear model y = Jθ + e as a premise. The n × p matrix J of derivatives has rank p. The errors e have zero mean and a known, non-singular covariance V. The weight matrix W = V⁻¹ is fixed and does not depend on the observed counts. Angle brackets denote expectation over the errors, σ a standard deviation and ᵀ the transpose.

Minimising (y − Jθ)ᵀW(y − Jθ) gives the estimate θ̂ = Ly, with L = A⁻¹JᵀW and the normal matrix A = JᵀWJ. Since LJ is the unit matrix, the estimate is unbiased, and

Cov(θ̂) = LVLᵀ = A⁻¹.   (1)

Any other linear unbiased estimator has a matrix L + Δ with ΔJ = 0. Then LVΔᵀ = A⁻¹(ΔJ)ᵀ = 0, so its covariance is A⁻¹ + ΔVΔᵀ. The added matrix is positive semidefinite, so no combination of the parameters gains a smaller variance. This is the Gauss–Markov theorem, and its proof has not used the shape of the error distribution.

Call the minimum of the weighted sum M. The reduced errors ξ = W^(1/2)e have unit covariance, and P = W^(1/2)JA⁻¹JᵀW^(1/2) is a symmetric projector of rank p. The reduced residuals are (1 − P)ξ, hence

M = ξᵀ(1 − P)ξ,   ⟨M⟩ = tr(1 − P) = n − p ≡ ν.   (2)

The variance of M needs fourth moments. Let the ξ_i be independent, with excess kurtosis κ_i = ⟨ξ_i⁴⟩ − 3. In ⟨M²⟩ the three pairings of four indices give ν² + 2 tr[(1 − P)²], and the terms with four equal indices add the kurtosis:

Var M = 2ν + Σ κ_i (1 − P_ii)².   (3)

For Gaussian errors κ_i = 0 and Var M = 2ν. The goodness of fit is S = √(M/ν), so ⟨S²⟩ = 1, and in the Gaussian case σ(S²) = √(2/ν).

Suppose now that you know the weights up to a common factor, so that V = σ₀²W⁻¹ with σ₀ unknown. The same steps give Cov(θ̂) = σ₀²A⁻¹ and ⟨M⟩ = σ₀²ν. Therefore S²A⁻¹ is an unbiased estimate of the covariance. In this use S measures σ₀, and its distance from 1 is no test of the model.

2. The fluorite model

Your crystal is face-centred cubic, with Ca at the origin, F at ±(1/4, 1/4, 1/4) and a = 5.466 Å (compiled value, listed by Råsander 2015). For a reflection hkl, with indices all even or all odd, put s = √(h² + k² + l²)/(2a). Label Ca by 1 and F by 2, and let U_j be the isotropic mean-square displacement along one axis. I assume the X-ray amplitudes

b_j = Z_j exp(−8π²U_j s²)/(1 + s²/s_j²),

with the assumed values Z₁ = 18, Z₂ = 10, s₁ = 0.5 Å⁻¹, s₂ = 0.3 Å⁻¹, U₁ = 0.005 Å² and U₂ = 0.008 Å².

The structure factor is 4(b₁ + cb₂), where c = 2cos[π(h + k + l)/2] is 0 for odd indices and ±2 for even ones. With an assumed extinction law, and without background or geometric factors, the expected count is

μ = Kv/√(1 + z),   z = xv,   v = (b₁ + cb₂)²/(Z₁ + 2Z₂)².   (4)

I assume the scale K = 100000 counts and the extinction parameter x = 1. Each count is a Poisson variable whose mean fluctuates, independently for each reflection, by an assumed relative standard deviation ε = 0.02. The law of total variance then gives V_ii = μ_i + ε²μ_i². Every result computed from these choices belongs to the model, with J and V evaluated at the assumed parameters.

The parameters are ln K, U₁, U₂ and x. Differentiating ln μ with respect to them gives, for each reflection, the vector

d = (1, −16π²s²ηb₁/(b₁ + cb₂), −16π²s²ηcb₂/(b₁ + cb₂), −v/[2(1 + z)]),

where η = (2 + z)/[2(1 + z)]. The rows of J are μ_i d_iᵀ, so

A = Σ w_i d_i d_iᵀ,   w_i = μ_i/(1 + ε²μ_i).   (5)

Take one measurement of each symmetry-independent reflection up to s_m = 0.8 Å⁻¹. Then n = 34 and ν = 30, and the counts run from 134 for the 200 reflection to 3.57 × 10⁴ for the 220. Inverting (5) gives

σ(ln K) = 0.0191,   σ(x) = 0.201,
σ(U₁) = 2.56 × 10⁻⁴ Å²,   σ(U₂) = 2.85 × 10⁻⁴ Å².

The correlation coefficients ρ_jk = (A⁻¹)_jk/(σ_jσ_k) are 0.93 between ln K and U₁, 0.86 between ln K and x, and 0.60 between U₁ and U₂.

3. Dimensional analysis

The element A_jk has the dimension of 1/(θ_jθ_k), while P, M and S are pure numbers. Changing the unit of a parameter rescales one column of J and leaves P, M, S and the correlations unchanged. Multiplying all weights by a constant multiplies A and M by it, and leaves θ̂ and S²A⁻¹ unchanged.

Lengths enter the model through the pure numbers as_m, s_j/s_m and U_j s_m². In (5), d is independent of K, and ε²w depends on ε and K through the product ε²K. Hence

σ(U_j) = εΦ_j/(16π²s_m²),   (6)

where the dimensionless Φ_j depends on ε²K, x, Z₂/Z₁ and those pure numbers. The uncertainties of ln K and x are ε times functions of the same arguments. Repeating the whole data set R times with independent errors multiplies A by R, so every σ falls as 1/√R, while ν becomes Rn − p.

4. Few and many degrees of freedom

Take Gaussian errors in this section. By (2), M is then a sum of ν squared standard normal variables and follows the χ² law. Integrating √(M/ν) over that law gives

⟨S⟩ = √(2/ν) Γ((ν + 1)/2)/Γ(ν/2),   σ²(S) = 1 − ⟨S⟩².   (7)

For large ν, Stirling's series turns these into

⟨S⟩ = 1 − 1/(4ν) + 1/(32ν²) + …,
σ(S) = [1 − 1/(8ν) + …]/√(2ν).

To leading order, then, S = 1 ± 1/√(2ν), and the downward bias is 1/√(8ν) times the spread. For your data set (7) gives ⟨S⟩ = 0.9917 and σ(S) = 0.1286, against the leading estimate 0.1291. At the other end, ν = 1, S is the modulus of a standard normal variable, with mean √(2/π) = 0.798 and standard deviation 0.603.

A small ν also affects rescaled uncertainties. The error of θ̂ depends on Pξ and M on (1 − P)ξ, and these two Gaussian vectors are independent. The error of a parameter divided by S√((A⁻¹)_jj) thus follows Student's law, with variance ⟨1/S²⟩ = ν/(ν − 2) for ν > 2. This variance diverges for ν ≤ 2, equals 2 at the crossover ν = 4, and approaches 1 + 2/ν for large ν. Yours is 1.07.

5. Few and many counts

First put ε = 0. A Poisson count has κ = 1/μ, so the last term of (3) is Σ(1 − P_ii)²/μ_i. Here P is independent of K, so this term grows as 1/K at short exposure, although ⟨M⟩ remains ν. For equal counts and equal P_ii = p/n it is ν²/(nμ), and it overtakes 2ν below μ = ν/(2n), which is less than half a count. Since 0 ≤ P_ii ≤ 1, its ratio to 2ν is at most Σ(1/μ_i)/(2ν). For your counts this bound is 5.1 × 10⁻⁴.

Now restore ε. The weight w in (5) crosses over from μ to 1/ε² at μ = 1/ε² = 2500 counts, which lies within your range of counts. Define the matrices B_m = Σ μ_i^m d_i d_iᵀ, which scale as K^m.

In the counting regime, where every ε²μ_i is small, w = μ − ε²μ² + … and A = B₁ − ε²B₂ + …. Inversion gives

A⁻¹ = B₁⁻¹ + ε²B₁⁻¹B₂B₁⁻¹ + ….   (8)

The first term falls as 1/K, and the correction is independent of K.

In the floor regime, where every ε²μ_i is large, w = 1/ε² − 1/(ε⁴μ) + …, and

A⁻¹ = ε²B₀⁻¹ + B₀⁻¹B₋₁B₀⁻¹ + ….   (9)

Now the first term is independent of K, and the correction falls as 1/K. Because w is smaller than both μ and 1/ε², each leading term is a lower bound on the variances at any exposure.

The two leading terms for parameter j are equal at the crossover scale K* = K(B₁⁻¹)_jj/[ε²(B₀⁻¹)_jj]. The model gives the following, with the counting limit evaluated at your K.

Parameter | σ, counting limit | σ, floor | K* in counts
ln K | 0.00938 | 0.0119 | 6.23 × 10⁴
U₁ | 1.48 × 10⁻⁴ Å² | 1.47 × 10⁻⁴ Å² | 1.01 × 10⁵
U₂ | 1.97 × 10⁻⁴ Å² | 1.63 × 10⁻⁴ Å² | 1.47 × 10⁵
x | 0.0765 | 0.152 | 2.55 × 10⁴

No lengthening of a single exposure takes you below the floor, whereas independent repeats lower it as 1/√R.

6. Weights of the wrong shape

Suppose you weight by 1/μ_i although ε is not zero. The normal matrix is then B₁, and evaluating LVLᵀ for this fit gives the two displayed terms of (8) with no remainder. Likewise, weights 1/μ_i² give the two displayed terms of (9). By the Gauss–Markov theorem, each two-term expression is therefore an upper bound on the optimal variances at any K.

With weights 1/μ_i, the reduced error ξ_i has variance 1 + ε²μ_i. Taking the expectation of the quadratic form in (2), with the projector P of this fit, gives

⟨S²⟩ = 1 + ε²μ_eff,
μ_eff = Σ μ_i(1 − P_ii)/ν = [Σ μ_i − tr(B₁⁻¹B₂)]/ν.   (10)

Since μ_eff is proportional to K, the root-mean-square S starts as 1 + ε²μ_eff/2 and ends as ε√μ_eff [1 + 1/(2ε²μ_eff)]. It thus grows as √K at long exposure, even though the structural model is correct.

For your data μ_eff = 4130 and the root-mean-square S is 1.63. The excess of ⟨S²⟩ equals the Gaussian spread √(2/ν) of a correctly weighted fit at K = 1.56 × 10⁴, and the two terms of ⟨S²⟩ are equal at K = 6.06 × 10⁴.

Multiplying B₁⁻¹ by S² does not restore the covariance, because these weights are not proportional to V⁻¹. The true uncertainty of this fit and the rescaled one, √[⟨S²⟩(B₁⁻¹)_jj], compare as follows.

Parameter | true σ | rescaled σ
ln K | 0.0234 | 0.0153
U₁ | 3.15 × 10⁻⁴ Å² | 2.41 × 10⁻⁴ Å²
U₂ | 3.25 × 10⁻⁴ Å² | 3.21 × 10⁻⁴ Å²
x | 0.237 | 0.125

The rescaled value understates the uncertainty of the extinction parameter by a factor of 1.90.

7. Low and high resolution

To isolate one dependence, refine the scale with one other parameter θ₂, so that d = (1, −g). Write av for the average over reflections with weights w, and put D[f, g] = av(fg) − av(f)av(g) and D[g] = D[g, g]. Inverting the 2 × 2 matrix (5) gives

σ²(θ₂) = 1/(D[g] Σw_i),   ρ = av(g)/√av(g²).   (11)

Let θ₂ be a common shift U of both displacement parameters, with x held at zero, so that g = 16π²s². For this section, treat all reflections of the full sphere as a continuum; their number is N = (8π/3)a³s_m³. Assume weights w₀exp(−βs²), with w₀ and β fixed as s_m varies. With u = βs_m², equation (11) becomes

σ(U) = 1/[16π²s_m² √(Nw₀Q)],   Q = I₂ − I₁²/I₀,   (12)

where I_m is the integral of 3t^(2m+2) exp(−ut²) over t from 0 to 1.

For small u, I_m = 3/(2m + 3) − 3u/(2m + 5) + …, so Q = (12/175)(1 − 23u/45 + …) and

σ(U) = √(175/12) (1 + 23u/90 + …)/[16π²s_m² √(Nw₀)].

The uncertainty falls as s_m^(−7/2). Two powers come from the range of s² and the remaining 3/2 from the number of reflections. The floor regime has uniform weights, β = 0, and follows this law at any s_m.

For large u the integrals extend to infinity, giving I_m → (3/2)Γ(m + 3/2)u^(−m−3/2) and Q → (9√π/8)u^(−7/2). The cutoff then cancels from (12). Subtracting the tails beyond t = 1 gives the leading correction:

σ(U) = β^(7/4) [1 + 2u^(5/2)exp(−u)/(3√π) + …]/[16π² √(3π^(3/2)a³w₀)].

The two leading forms of Q cross at u* = (525√π/32)^(2/7) = 2.62. The correlation of U with the scale, I₁/√(I₀I₂), is √21/5 = 0.917 in the first limit and √(3/5) = 0.775 in the second, so extending the data does not remove it.

For point scatterers with displacement U₁ and counting weights, β = 16π²U₁, and the crossover lies at s_m = 1.82 Å⁻¹. Matching the exponential instead to the model's values of v for the 111 and 751 reflections includes the fall of the form factor. This gives β = 4.64 Å² and a crossover at 0.751 Å⁻¹, to be compared with your cutoff of 0.8 Å⁻¹.

8. Separating the two U

Hold the scale fixed and x at zero, and take a thin shell in s in which the classes c = 0, 2 and −2 occur in the proportions 2 : 1 : 1. With r = b₂/b₁, the derivatives with respect to U₁ and U₂ are proportional to (1, cr)/(1 + cr).

In the counting regime w is proportional to (1 + cr)², which cancels the denominators in (5). The class averages of c and c² are 0 and 2, so the normal matrix is proportional to diag(1, 2r²). The two estimates are uncorrelated, and

σ(U₂)/σ(U₁) = 1/(√2 r).

They are equally precise at r = 1/√2.

In the floor regime the denominators survive. For r ≠ 1/2, summing the three classes and inverting gives

σ²(U₂)/σ²(U₁) = (1 − 2r² + 8r⁴)/[2r²(1 + 4r²)].   (13)

The ratio of standard deviations is (1 − 3r² + …)/(√2 r) for small r and 1 − 1/(4r²) + … for large r. It passes through 1 at r = 1/2, where the class c = −2 vanishes. At your cutoff r = 0.210, and the ratio is 3.37 in the counting regime and 3.00 in the floor regime. In both, that shell determines the fluorine displacement less precisely than the calcium one.

9. Weak and strong extinction

Return to your n reflections, hold both U fixed, and take the floor regime at every x, so that w = 1/ε². For θ₂ = ln x we have g = ζ/2 with ζ = z/(1 + z), and (11) gives

σ(ln x) = 2ε/√(nD[ζ]).   (14)

For weak extinction, ζ = xv − x²v² + …, which converges for all reflections when x < 2.34. Then

σ(x) = (2ε/√(nD[v])) (1 + xD[v, v²]/D[v] + …).

The absolute uncertainty tends to the constant 0.0816, and the coefficient of x in the bracket is 0.355. To leading order, an x below that constant lies within one standard deviation of zero, and the relative uncertainty grows as 1/x.

For strong extinction, ζ = 1 − 1/(xv) + 1/(xv)² − …, which converges for all reflections when x > 744. The constant term drops out of D, leaving

σ(ln x) = (2εx/√(nD[1/v])) (1 + D[1/v, 1/v²]/(xD[1/v]) + …).

The prefactor is 5.12 × 10⁻⁵ times x, and the coefficient of 1/x in the bracket is 650. The relative uncertainty now grows in proportion to x, because (4) tends to K√(v/x), in which scale and extinction appear in the single combination K/√x. Accordingly their correlation in (11) approaches unity, with 1 − ρ = D[1/v]/(2x²) to leading order.

The two leading laws for σ(ln x) cross at x* = (D[1/v]/D[v])^(1/4) = 39.9, where (14) gives 0.0271. Since ζ lies between 0 and 1, D[ζ] cannot exceed 1/4, and no value of x brings σ(ln x) below 4ε/√n = 0.0137. At the assumed x, equation (14) gives σ(x) = 0.109; counting noise and the release of the two U raise this to the 0.201 of the full refinement.